# Inverse-fourth-power potential of an ideal delta-doped layer in Thomas-Fermi theory

Let a sheet of $N$ ionised donors per unit area lie in the plane $z=0$ of a semiconductor, and let $u(z)=\mu-V(z)$ be the height of the Fermi level $\mu$ above the electron potential energy $V$. In Thomas-Fermi theory at zero temperature the neutral layer has

$$
u(z)=\frac{C}{(|z|+z_0)^4},\qquad C=\beta K^2,\qquad z_0=\left(\frac{225\pi a^3}{4N}\right)^{1/5},
$$

with

$$
\beta=\frac{\hbar^2}{2m},\qquad K=\frac{15\pi a}{2},\qquad a=\frac{4\pi\varepsilon\hbar^2}{me^2}.
$$

Here $m$ is the effective mass, $\varepsilon$ the permittivity, $e>0$ the elementary charge and $a$ the effective Bohr radius. Within this model the law holds at every distance from the sheet, not merely far away. The strength $C$ does not contain the doping, which enters through the shift $z_0$ alone.

The assumptions are a single isotropic parabolic band with twofold spin degeneracy, a uniform permittivity, donor charge smeared evenly over the plane, no other fixed charge and no applied field. Electrons interact through their mean electrostatic potential; exchange and correlation are left out.

Thomas-Fermi theory treats the electrons near each point as a uniform gas whose band edge is the local value of $V$. States are filled up to $\mu$, so the largest local wave number $k$ obeys $\beta k^2=u$. A sphere of radius $k$ has volume $4\pi k^3/3$, each orbital state occupies $(2\pi)^3$ of wave-vector space per unit volume of crystal, and each holds two electrons. Therefore

$$
n=2\,\frac{4\pi k^3/3}{(2\pi)^3}=\frac{k^3}{3\pi^2}=\frac{1}{3\pi^2}\left(\frac{u}{\beta}\right)^{3/2}\quad(u\ge0),
$$

and $n=0$ where $u<0$.

The charge density is $\rho=e[N\delta(z)-n]$, and the electrostatic potential $\phi$ obeys $\phi''=-\rho/\varepsilon$. Since $V=-e\phi$ and $\mu$ is constant, $u''=-V''=e\phi''$, which gives

$$
u''=\frac{e^2}{\varepsilon}\,[\,n-N\delta(z)\,].
$$

Away from the sheet this becomes

$$
u''=A u^{3/2},\qquad A=\frac{e^2}{3\pi^2\varepsilon\,\beta^{3/2}}.
$$

Integration across the sheet gives the jump $u'(0^+)-u'(0^-)=-e^2N/\varepsilon$. The layer is symmetric, so $u'(0^-)=-u'(0^+)$ and

$$
u'(0^+)=-\frac{e^2N}{2\varepsilon}.
$$

Consider $z>0$. Multiplying the differential equation by $u'$ makes both sides total derivatives, so that

$$
\frac{u'^2}{2}-\frac{2A}{5}u^{5/2}=B
$$

with a constant $B$. Its value decides whether the layer is neutral.

If $B>0$, then $u'^2\ge2B$. The slope starts negative and cannot pass through zero, so $u$ falls to zero within a finite distance and arrives with slope $-\sqrt{2B}$. Beyond that point there are no electrons, $u''=0$, and the field persists to infinity. Too few electrons have been bound.

If $B<0$, the first integral requires $u\ge(5|B|/2A)^{2/5}$. The curvature $Au^{3/2}$ then has a positive lower bound, so the slope must reach zero and turn positive. From there $u$ grows, and the reversed field shows that too many electrons have been included.

Neutrality without an applied field therefore requires $B=0$. The negative root is the decaying one:

$$
u'=-\sqrt{\frac{4A}{5}}\,u^{5/4}.
$$

The power of $u$ on the right suggests differentiating $u^{-1/4}$:

$$
\frac{d}{dz}u^{-1/4}=-\frac14u^{-5/4}u'=\frac14\sqrt{\frac{4A}{5}}=\sqrt{\frac{A}{20}}.
$$

Thus $u^{-1/4}$ is a straight line in $z$. Writing its intercept as $\sqrt{A/20}\,z_0$ gives

$$
u^{-1/4}=\sqrt{\frac{A}{20}}\,(z+z_0),\qquad u=\frac{400}{A^2(z+z_0)^4}.
$$

Symmetry replaces $z$ by $|z|$. Substitution confirms the coefficient: with $x=z+z_0$ and $u=C/x^4$, the left side of the differential equation is $20C/x^6$ and the right side is $AC^{3/2}/x^6$, hence $\sqrt C=20/A$. The potential meets the Fermi level only in the limit of infinite distance.

To remove $A$, note that the definition of $a$ gives $e^2/\varepsilon=4\pi\hbar^2/(ma)=8\pi\beta/a$. Then

$$
A=\frac{8\pi\beta}{a}\,\frac{1}{3\pi^2\beta^{3/2}}=\frac{8}{3\pi a\sqrt\beta},\qquad
\sqrt C=\frac{20}{A}=\frac{15\pi a}{2}\sqrt\beta=K\sqrt\beta .
$$

The slope of the solution at the sheet is $-4C/z_0^5$. Equating it to the slope required by the donors yields

$$
z_0^5=\frac{8\varepsilon C}{e^2N}=\frac{8a\,\beta K^2}{8\pi\beta N}=\frac{aK^2}{\pi N}=\frac{225\pi a^3}{4N},
$$

which completes the derivation. At fixed material parameters $z_0\propto N^{-1/5}$, and the depth $u(0)=C/z_0^4$ grows as $N^{4/5}$.

The electron distribution follows from Gauss's law. Integrating $u''=(e^2/\varepsilon)n$ from $z>0$ to infinity, where the field vanishes, gives

$$
\int_z^\infty n\,dz'=-\frac{\varepsilon}{e^2}u'(z)=\frac{4\varepsilon C}{e^2(z+z_0)^5}=\frac N2\left(\frac{z_0}{z+z_0}\right)^5.
$$

Both sides of the sheet together hold $N$ electrons, as they should. Half of them lie within

$$
z_{1/2}=(2^{1/5}-1)z_0\approx0.149\,z_0 .
$$

The length $z_0$ is therefore not the width of the dense electron layer, which is several times narrower.

The shift also controls how a plot of the tail looks. Close to the sheet, $u\approx u(0)(1-4|z|/z_0)$ is linear, as beside a charged plane. For $z>0$ the logarithmic slope is

$$
\frac{d\ln u}{d\ln z}=-\frac{4z}{z+z_0},
$$

which tends to $-4$ only when $z\gg z_0$. In the limit of very heavy doping, $z_0\to0$ and the potential at a fixed $z$ saturates at $C/z^4$. Added donors deepen the centre, but the added electrons screen almost all of their charge before it is felt far away.

Take a silicon delta layer in GaAs with $N=5\times10^{12}\ \mathrm{cm^{-2}}=0.05\ \mathrm{nm^{-2}}$. The model inputs, chosen to be of the right size for GaAs rather than quoted as measurements, are an effective mass of 0.067 free-electron masses and a relative permittivity of 12.9. They give $\beta=0.5687\ \mathrm{eV\,nm^2}$ and $e^2/\varepsilon=1.403\ \mathrm{eV\,nm}$, so

$$
a=\frac{8\pi(0.5687)}{1.403}\ \mathrm{nm}=10.19\ \mathrm{nm},\qquad K=\frac{15\pi}{2}(10.19)\ \mathrm{nm}=240\ \mathrm{nm}.
$$

The strength and shift are

$$
C=\beta K^2=3.28\times10^4\ \mathrm{eV\,nm^4},\qquad
z_0=\left[\frac{225\pi(10.19)^3}{4(0.05)}\right]^{1/5}\mathrm{nm}=20.6\ \mathrm{nm}.
$$

The depth $C/z_0^4$ is 181 meV, the electron density at the sheet is $6.1\times10^{18}\ \mathrm{cm^{-3}}$, and half the electrons lie within 3.1 nm of the sheet. At 10, 20 and 50 nm the potential lies 37.2, 12.0 and 1.32 meV below the Fermi level.

As an independent test, Poisson's equation was integrated outward from the sheet with the required initial slope, and $u(0)$ was adjusted until neither failure described above occurred within 120 nm. The resulting profile agrees with the closed form to within $2.5\times10^{-7}$ of its local value from 0 to 90 nm. The adjustment is delicate: a starting depth 1% too small brings $u$ to zero at 14.9 nm, and one 1% too large makes it turn upward at 13.2 nm. At 90 nm the logarithmic slope is still only $-3.25$. Dropping the shift there would overestimate $u$ by the factor $(1+20.6/90)^4\approx2.3$.

With four times the doping and the same material, the depth rises to 548 meV and the shift falls to 15.6 nm, while the fitted strength is unchanged. The depth has tripled, yet at 50 nm the closed form gives 1.77 meV instead of 1.32 meV, a rise of about a third. The 548 meV case serves to show the scaling; a single parabolic band is a poor description of GaAs at that depth.

Diffusion during growth or annealing spreads the donors. For a constant diffusivity $D$ and a time $t$, a sheet far from any surface becomes a Gaussian of standard deviation $\sigma=\sqrt{2Dt}$. Where the donor density has become negligible, the equation $u''=Au^{3/2}$ and the neutrality condition $B=0$ are the same as before. The outer potential is again $C/(|z|+z_0')^4$ with the same $C$, but $z_0'$ must be found from the solution inside the donor profile, and $C/z_0'^4$ is no longer the central depth.

At fixed $N$, numerical solutions give a depth of 157 meV for $\sigma=1$ nm and 126 meV for $\sigma=3$ nm, reductions of 13% and 30% from the ideal sheet. The corresponding shifts are 20.5 and 19.5 nm. For the broader profile the outer potential at 50 nm is only about 7% higher than for the ideal sheet. The far potential is thus a poor measure of donor spread, whereas the central depth responds strongly.

Other departures from the ideal model can be treated with a more general first integral. Suppose the mobile density is any function $n(u)$ and the field vanishes far away, where $u=u_\infty$. Multiplying $u''=(e^2/\varepsilon)n(u)$ by $u'$ and integrating gives

$$
\frac{u'^2}{2}=\frac{e^2}{\varepsilon}P(u),\qquad P(u)=\int_{u_\infty}^{u}n(s)\,ds .
$$

At fixed temperature $dP=n\,du$ is the thermodynamic relation for the pressure of a uniform gas, so $P$ is the electron pressure. Inserting the slope at the sheet gives the balance

$$
P(u(0))=\frac{e^2N^2}{8\varepsilon}.
$$

The electric attraction of the sheet is held off by the pressure of the gas. At zero temperature $P=\tfrac25nu$, which recovers the earlier depth.

At any temperature $T>0$ the way the potential approaches the Fermi level changes qualitatively. The density then stays positive for negative $u$, so $P(0)>0$ and the potential crosses the Fermi level with a finite slope. Far beyond the crossing the gas is dilute, $n\propto e^{u/k_BT}$ and $P=k_BTn$. The first integral becomes $u'=-\sqrt{2e^2k_BTn/\varepsilon}$, and

$$
\frac{d}{dz}n^{-1/2}=-\frac{n^{-1/2}u'}{2k_BT}=\sqrt{\frac{e^2}{2\varepsilon k_BT}}.
$$

Hence $n\to2\varepsilon k_BT/(e^2z^2)$ and, apart from a constant, $u\to-2k_BT\ln z$. The potential energy rises logarithmically above the Fermi level.

The distance to the crossing follows by integrating $dz=-du/\sqrt{2e^2P/\varepsilon}$ from the sheet to $u=0$. For the example it is 76 nm at 4.2 K, 26 nm at 77 K and 13 nm at 300 K. The depth hardly notices: it is 181, 180 and 172 meV. At room temperature the zero-temperature result is a fair estimate of the depth but not of the tail.

Background doping also removes the power law at large distance. Let ionised acceptors of uniform density $N_A$ be present, and let the valence-band edge reach the Fermi level at the far end of the depleted region, where $u=-E_g$ for a band gap $E_g$. This neglects the acceptor binding energy and the holes inside the depleted region. Adding $N_A$ to $n$ in Poisson's equation gives

$$
\frac{u'^2}{2}=\frac{e^2}{\varepsilon}\left[\frac25nu+N_A(u+E_g)\right].
$$

At $u=0$ the slope has magnitude $\sqrt{2e^2N_AE_g/\varepsilon}$, so the potential again crosses the Fermi level. With the model gap set to $E_g=1.52$ eV and only $N_A=10^{14}\ \mathrm{cm^{-3}}$, the crossing occurs at 34 nm, while the depth changes by less than 0.1 meV. Direct integration of Poisson's equation confirms this crossing distance.

A uniform donor background of density $N_b$ acts differently. Far away $u$ tends to the positive value $u_b$ for which $n(u_b)=N_b$. A small deviation $\eta=u-u_b$ obeys $\eta''=(e^2/\varepsilon)(dn/du)_{u_b}\eta$, so it decays exponentially, and the limit is not the Fermi level. This assumes that the background donors stay ionised, which at low temperature requires $N_b$ above the Mott density, roughly $(0.25/a)^3\approx1.5\times10^{16}\ \mathrm{cm^{-3}}$ here; below it they bind their electrons.

The local-gas picture has its own limit. It needs the local wavelength to vary slowly, that is, $|d(1/k)/dz|\ll1$. From $\beta k^2=C/(|z|+z_0)^4$ it follows that

$$
k=\frac{K}{(|z|+z_0)^2},\qquad \left|\frac{d}{dz}\frac1k\right|=\frac{2(|z|+z_0)}{K}.
$$

This is 0.17 beside the sheet and reaches 1 at $z=99$ nm. The criterion is therefore harder to meet farther out, and the inverse-fourth-power law cannot be trusted as the quantum-mechanical tail at arbitrarily large distance. What fails is not the semiclassical wave at the Fermi energy, since $x\sin(K/x)$ with $x=|z|+z_0$ solves the Schrödinger equation exactly on either side of the sheet. The phase $K/x$ that remains beyond $z$ has shrunk to 2 radians at 99 nm, too little for the electrons there to be counted as a locally uniform gas. The criterion is not sufficient at the sheet itself, where the slope of the potential jumps.

A self-consistent Hartree calculation, which solves the Schrödinger equation for motion along $z$ but still omits exchange, correlation and donor disorder, shows the size of the error. It gives a depth of 182 meV, close to the Thomas-Fermi value, with six occupied subbands. The lowest lies 109 meV below the Fermi level, so it sits about 73 meV above the bottom of the well. The density at the sheet is 0.82 of the Thomas-Fermi density (0.825 on a 0.5 nm mesh, 0.819 on finer meshes); at 20 and 40 nm the ratios are 0.98 and 1.00. At 80 nm the ratio is 0.91 or 0.88 with the walls at 150 or 200 nm, and it settles at 0.87 for walls at 400 nm and beyond. In such wide boxes the far potential levels off about 0.07 meV above the Fermi level, so the Hartree layer does not keep the power-law tail.

The mean donor spacing in the example, $N^{-1/2}=4.5$ nm, exceeds the half-charge distance of 3.1 nm, so the smooth sheet is a doubtful picture of the local potential near the centre. The local exchange potential there, $-e^2k/(4\pi^2\varepsilon)$, is $-20$ meV, or 11% of the depth in magnitude; this is an estimate at the unperturbed density, not a self-consistent correction. Exchange matters more in the tail: it scales as $k$ while $u$ scales as $k^2$, so its magnitude is 43% of $u$ at 20 nm and equals $u$ at 41 nm. Adding local exchange self-consistently to the Thomas-Fermi model, still without correlation, lowers the electrostatic depth to 166 meV, reduces the density at 40 nm to about two thirds, and ends the layer near 53 nm; the sharpness of that edge is itself a feature of the local approximation. A nonparabolic band with $E(1+\alpha E)=\beta k^2$ and $\alpha=0.57\ \mathrm{eV^{-1}}$ lowers the depth to 174 meV. At 300 K, with a rough L-valley offset of 290 meV and density-of-states mass of 0.56 free-electron masses, the L valleys hold about 2% as many electrons at the sheet as the central valley.

The field beside the sheet is 0.35 MV/cm, of the order of the breakdown field of bulk GaAs. In the ideal zero-temperature layer, however, the whole potential drop on one side is 0.18 eV, far below the band gap, so this drop alone cannot supply the energy for impact ionisation across the gap. With the acceptor background considered above, a further 1.52 eV is dropped beyond the Fermi-level crossing, but over several micrometres and in a field below 0.01 MV/cm. A real layer also lies beneath a surface, whose charge can draw electrons from the well. The formula requires a layer buried deeply enough for that loss to be small, a condition not sized here.

For this example, then, the ideal law is a useful estimate of the depth of a narrow, nearly uncompensated layer, with a donor spread of 1 to 3 nm giving the largest correction to the depth among those computed. Its tail is far more fragile: it needs low temperature and very low background doping, and even then exchange is a large correction by 20 nm and as large as $u$ itself by about 40 nm. The numerical output below gives the values to more digits.

## Calculated quantities

```
mass 0.067 m_e, relative permittivity 12.9, gap 1.52 eV
sheet density N = 5.00e+12 cm^-2 = 0.050 nm^-2
hbar^2/2m = 0.56865 eV nm^2
e^2/permittivity = 1.40272 eV nm
effective Bohr radius a = 10.189 nm
K = 15 pi a/2 = 240.06 nm
tail strength C = 32772 eV nm^4
tail strength from shooting = 32772 eV nm^4
shift z0 = 20.631 nm, from shooting 20.631 nm
depth u(0) = 180.88 meV, from shooting 180.88 meV
largest relative deviation, 0 to 90 nm: 2.5e-07
u(10 nm) = 37.225 meV, from shooting 37.225 meV
u(20 nm) = 12.024 meV, from shooting 12.024 meV
u(50 nm) = 1.317 meV, from shooting 1.317 meV
d ln u/d ln z at 90 nm, from shooting = -3.254
electron density at sheet = 6.059e+18 cm^-3
field beside sheet = 0.351 MV/cm
half-charge distance = 3.068 nm
4N: depth 548.31 meV, shift 15.636 nm
4N: tail strength 32772 eV nm^4
start 1% low: u reaches zero at 14.89 nm
start 1% high: u turns up at 13.15 nm
donor sigma 1 nm: depth 157.15 meV, shift 20.495 nm
  tail strength 32772 eV nm^4
donor sigma 3 nm: depth 125.88 meV, shift 19.517 nm
  tail strength 32772 eV nm^4
wavelength criterion at sheet = 0.172
wavelength criterion reaches 1 at z = 99.4 nm
T = 4.2 K: depth 180.87 meV, Fermi crossing 76.4 nm
T = 77.0 K: depth 180.28 meV, Fermi crossing 26.3 nm
T = 300.0 K: depth 171.71 meV, Fermi crossing 12.6 nm
acceptors 1.0e+14 cm^-3: depth 180.85 meV
  Fermi crossing with acceptors = 33.8 nm
nonparabolicity alpha = 0.573 eV^-1
nonparabolic depth = 173.57 meV
local exchange potential at sheet = -20.04 meV
L valley: offset 290 meV, density mass 0.56 m_e
L/Gamma density ratio at sheet, 300 K = 0.0188
mean donor spacing N^(-1/2) = 4.47 nm
Hartree, half-box 150 nm: depth 181.8 meV, 6 subbands
  lowest subband below Fermi level = 109.1 meV
  density/Thomas-Fermi at 0, 20, 40, 80 nm: 0.825, 0.980, 1.001, 0.912
Hartree, half-box 200 nm: depth 181.8 meV, 6 subbands
  lowest subband below Fermi level = 109.1 meV
  density/Thomas-Fermi at 0, 20, 40, 80 nm: 0.825, 0.980, 1.000, 0.877
```
